**Moment of a dielectric level coupled to a ferromagnet**

The program tests \(m=[\arctan(\varepsilon/\Gamma_\downarrow)-\arctan(\varepsilon/\Gamma_\uparrow)]/\pi\), the zero-temperature moment in Bohr magnetons of a noninteracting level. Here \(\varepsilon\) is the level energy from the Fermi energy, and \(\Gamma_\uparrow\), \(\Gamma_\downarrow\) are the half-widths for majority and minority spin. It asserts that the occupation formulas agree with quadrature of the Green function and, at 300 K, with diagonalisation of a level coupled to 900 metal states. It also asserts the sign rule in 72 cases, from zero temperature to \(kT=1\) eV, and the position and height of the extrema. Further assertions cover the reversal with spin-dependent shifts, with a finite exchange-split band and with mean-field repulsion. For half-widths of 0.30 and 0.60 eV, the output shows moments of −0.102 and +0.102 at \(\varepsilon=+0.30\) and −0.30 eV. With each effect taken alone, the reversal moves to −0.11 eV for the exchange-split band and to −0.50 eV for a repulsion of 1 eV.

## Numerical verification

```python
"""
Result under test: a noninteracting level at energy eps (from the Fermi energy),
coupled to a wide-band ferromagnet with half-widths gamma_up and gamma_dn, has
    m = n_up - n_dn = [arctan(eps/gamma_dn) - arctan(eps/gamma_up)] / pi
at zero temperature, so m reverses sign at eps = 0; the sign rule
    sign(m) = sign(eps) * sign(gamma_up - gamma_dn)
holds at any temperature.  Spin-dependent shifts or a repulsion U move the reversal.
Energies in eV, moments in Bohr magnetons, up = majority spin of the magnet.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, expit

KB = constants.k / constants.e          # eV/K
G_UP, G_DN = 0.30, 0.60                 # half-widths, eV
TEMP = 300.0                            # K
KT = KB * TEMP


# ---------- derived formulas ----------
def occ_zero(eps, gamma):
    return 0.5 - np.arctan(eps / gamma) / np.pi


def occ_thermal(eps, gamma, kt):
    z = 0.5 + (gamma + 1j * eps) / (2 * np.pi * kt)
    return 0.5 - digamma(z).imag / np.pi


def moment_zero(eps, gu=G_UP, gd=G_DN):
    return occ_zero(eps, gu) - occ_zero(eps, gd)


def moment_thermal(eps, kt=KT, gu=G_UP, gd=G_DN):
    return occ_thermal(eps, gu, kt) - occ_thermal(eps, gd, kt)


# ---------- independent roads ----------
def spectral(energy, eps, gamma):
    return -(1.0 / (energy - eps + 1j * gamma)).imag / np.pi


def occ_quadrature(eps, gamma, kt=0.0):
    """Integral of the spectral function times the Fermi function."""
    if kt == 0.0:
        def integrand(x):
            return spectral(x, eps, gamma)
        pieces = [(-np.inf, -5.0), (-5.0, 0.0)]
    else:
        def integrand(x):
            return spectral(x, eps, gamma) * expit(-x / kt)
        pieces = [(-np.inf, -3.0), (-3.0, 0.0), (0.0, 3.0), (3.0, np.inf)]
    return sum(quad(integrand, a, b, limit=300, epsabs=1e-10)[0] for a, b in pieces)


def moment_quadrature(eps, kt=0.0, gu=G_UP, gd=G_DN):
    return occ_quadrature(eps, gu, kt) - occ_quadrature(eps, gd, kt)


N_BATH, HALF_BAND = 900, 2000.0


def occ_diagonalised(eps, gamma, kt):
    """Level plus discrete metal states, finest near the Fermi energy."""
    u_max = np.arcsinh(HALF_BAND / 0.3)
    u = np.linspace(-u_max, u_max, N_BATH + 1)
    edges = 0.3 * np.sinh(u)
    centres = 0.3 * np.sinh(0.5 * (u[1:] + u[:-1]))
    coupling = np.sqrt(gamma * np.diff(edges) / np.pi)
    ham = np.diag(np.concatenate(([eps], centres)))
    ham[0, 1:] = coupling
    ham[1:, 0] = coupling
    energies, vectors = eigh(ham)
    return float(np.sum(vectors[0] ** 2 * expit(-energies / kt)))


# ---------- occupations and moments ----------
levels = [-1.0, -0.3, 0.0, 0.3, 1.0]
rows = []
for eps in levels:
    diag = []
    for gamma in (G_UP, G_DN):
        assert abs(occ_quadrature(eps, gamma) - occ_zero(eps, gamma)) < 1e-7
        exact_t = occ_thermal(eps, gamma, KT)
        assert abs(occ_quadrature(eps, gamma, KT) - exact_t) < 1e-6
        diag.append(occ_diagonalised(eps, gamma, KT))
        # finite band and finite level spacing leave errors below 1e-3
        assert abs(diag[-1] - exact_t) < 1e-3
    rows.append((eps, occ_zero(eps, G_UP), occ_zero(eps, G_DN),
                 moment_zero(eps), moment_thermal(eps), diag[0] - diag[1]))

# sign rule from quadrature, both orders of the widths, cold to very hot
n_sign = 0
for gu, gd in ((0.3, 0.6), (0.6, 0.3), (0.05, 0.9)):
    for kt in (0.0, 0.005, KT, 1.0):
        for eps in (-2.0, -0.5, -0.05, 0.05, 0.5, 2.0):
            m_num = moment_quadrature(eps, kt, gu, gd)
            assert abs(m_num) > 1e-5
            assert np.sign(m_num) == np.sign(eps) * np.sign(gu - gd)
            n_sign += 1

# ---------- shape of the curve ----------
eps_peak = np.sqrt(G_UP * G_DN)
polar = (G_UP - G_DN) / (G_UP + G_DN)
m_peak = np.arcsin(abs(polar)) / np.pi
search = minimize_scalar(lambda x: -abs(moment_quadrature(x)),
                         bounds=(0.05, 2.0), method="bounded",
                         options={"xatol": 1e-6})
assert abs(search.x - eps_peak) < 1e-3
assert abs(-search.fun - m_peak) < 1e-7
for eps in (-0.7, 0.2, 1.5):
    rhs = eps * (G_UP - G_DN) / (eps ** 2 + G_UP * G_DN)
    assert abs(np.tan(np.pi * moment_quadrature(eps)) - rhs) < 1e-6
slope = (1 / G_DN - 1 / G_UP) / np.pi
step = 1e-3
slope_num = (moment_quadrature(step) - moment_quadrature(-step)) / (2 * step)
assert abs(slope_num - slope) < 1e-4
tail = (G_UP - G_DN) / (np.pi * 10.0)
assert abs(moment_quadrature(10.0) / tail - 1) < 0.01

# ---------- gate field ----------
DIST_NM, FIELD, BREAKDOWN = 0.3, 3.0, 5.0      # nm, MV/cm, MV/cm
V_PER_NM = 1e6 / 1e-2 * 1e-9                   # one MV/cm in V/nm
shift_gate = FIELD * V_PER_NM * DIST_NM
m_plus, m_minus = moment_thermal(shift_gate), moment_thermal(-shift_gate)
field_peak = eps_peak / DIST_NM / V_PER_NM
assert m_plus * m_minus < 0 and field_peak > BREAKDOWN


# ---------- neglected: spin-dependent level shifts ----------
def reversal_with_shifts(d_up, d_dn):
    return (G_UP * d_dn - G_DN * d_up) / (G_DN - G_UP)


for d_up, d_dn in ((0.05, -0.05), (-0.1, 0.02)):
    root = brentq(lambda x: occ_quadrature(x + d_up, G_UP)
                  - occ_quadrature(x + d_dn, G_DN), -2.0, 2.0)
    assert abs(root - reversal_with_shifts(d_up, d_dn)) < 1e-5

WIDTH, SPLIT = 10.0, 1.5                       # flat band width and splitting, eV
band_up = (-WIDTH / 2 - SPLIT / 2, WIDTH / 2 - SPLIT / 2)
band_dn = (-WIDTH / 2 + SPLIT / 2, WIDTH / 2 + SPLIT / 2)


def band_weight(eps, gamma, band, low, high):
    bottom, top = band

    def integrand(x):
        real = gamma / np.pi * np.log((x - bottom) / (top - x))
        return gamma / np.pi / ((x - eps - real) ** 2 + gamma ** 2)
    return quad(integrand, low, high, limit=300)[0]


def moment_band(eps):
    return (band_weight(eps, G_UP, band_up, band_up[0], 0.0)
            - band_weight(eps, G_DN, band_dn, band_dn[0], 0.0))


for gamma, band in ((G_UP, band_up), (G_DN, band_dn)):
    total = (band_weight(0.0, gamma, band, band[0], 0.0)
             + band_weight(0.0, gamma, band, 0.0, band[1]))
    assert abs(total - 1) < 1e-4               # bound states hold negligible weight
d_up = G_UP / np.pi * np.log(-band_up[0] / band_up[1])
d_dn = G_DN / np.pi * np.log(-band_dn[0] / band_dn[1])
rev_estimate = reversal_with_shifts(d_up, d_dn)
rev_band = brentq(moment_band, -1.0, 1.0)
# the estimate drops the energy dependence of the shift, of order gamma/bandwidth
assert abs(rev_estimate / rev_band - 1) < 0.3
assert moment_band(rev_band - 0.3) > 0 > moment_band(rev_band + 0.3)


# ---------- neglected: on-site repulsion in mean field ----------
def mean_field(eps, u, start):
    n_dn = start
    for _ in range(400):
        n_up = occ_zero(eps + u * n_dn, G_UP)
        n_dn = occ_zero(eps + u * n_up, G_DN)
    return n_up - n_dn


U_REP = 1.0
u_crit = np.pi * np.sqrt(G_UP * G_DN)
assert U_REP < u_crit
for eps in np.linspace(-2, 1, 13):
    assert abs(mean_field(eps, U_REP, 0.0) - mean_field(eps, U_REP, 1.0)) < 1e-9
rev_u = brentq(lambda x: mean_field(x, U_REP, 0.2), -1.7, 0.9)
assert abs(rev_u + U_REP / 2) < 1e-6
gain = 1 / (1 - (U_REP / u_crit) ** 2)
h = 1e-4
slope_u = (mean_field(rev_u + h, U_REP, 0.5) - mean_field(rev_u - h, U_REP, 0.5)) / (2 * h)
assert abs(slope_u / slope - gain) < 1e-3
u_big = 1.3 * u_crit
m_a, m_b = mean_field(-u_big / 2, u_big, 0.0), mean_field(-u_big / 2, u_big, 1.0)
assert m_a > 0.1 and m_b < -0.1                # two stable solutions above the threshold
m_u_above = mean_field(rev_u + 0.3, U_REP, 0.5)
m_u_bare = mean_field(0.3, U_REP, 0.5)

# ---------- output ----------
print(f"half-width, majority spin up: {G_UP:.2f} eV")
print(f"half-width, minority spin down: {G_DN:.2f} eV")
print(f"temperature: {TEMP:.0f} K, kT = {KT:.5f} eV")
print("level (eV), n_up(0 K), n_dn(0 K), then m in Bohr magnetons:")
print("m(0 K), m(300 K) formula, m(300 K) diagonalisation")
for row in rows:
    print("{:+.2f}  {:.4f}  {:.4f}  {:+.4f}  {:+.4f}  {:+.4f}".format(
        *[x if abs(x) > 1e-12 else 0.0 for x in row]))
print(f"metal states in diagonalisation: {N_BATH}")
print(f"half-bandwidth in diagonalisation: {HALF_BAND:.0f} eV")
print(f"sign-rule cases checked by quadrature: {n_sign}")
print(f"width polarisation P: {polar:+.4f}")
print(f"extrema at level energy +/-: {eps_peak:.4f} eV")
print(f"largest |m| at 0 K, formula: {m_peak:.4f} Bohr magnetons")
print(f"largest |m| at 0 K, numerical search: {-search.fun:.4f} Bohr magnetons")
print(f"slope dm/d(eps) at crossing, 0 K: {slope:+.4f} Bohr magnetons/eV")
print(f"distance of level from metal: {DIST_NM:.1f} nm")
print(f"gate field: {FIELD:.1f} MV/cm")
print(f"level shift by gate field: {shift_gate:.3f} eV")
print(f"m(300 K), level raised by field: {m_plus:+.4f} Bohr magnetons")
print(f"m(300 K), level lowered by field: {m_minus:+.4f} Bohr magnetons")
print(f"field to reach an extremum: {field_peak:.1f} MV/cm")
print(f"rough breakdown field (input): {BREAKDOWN:.1f} MV/cm")
print(f"band width, exchange splitting: {WIDTH:.1f} eV, {SPLIT:.1f} eV")
print(f"level shift from band, up: {d_up:+.4f} eV")
print(f"level shift from band, down: {d_dn:+.4f} eV")
print(f"reversal with finite band, estimate: {rev_estimate:+.4f} eV")
print(f"reversal with finite band, quadrature: {rev_band:+.4f} eV")
print(f"m at eps = 0 with finite band: {moment_band(0.0):+.4f} Bohr magnetons")
print(f"repulsion U (input): {U_REP:.2f} eV")
print(f"mean-field threshold U_c: {u_crit:.4f} eV")
print(f"reversal with U, bare level energy: {rev_u:+.4f} eV")
print(f"mean-field slope enhancement by U at reversal: {gain:.3f}")
print(f"mean-field m with U, 0.3 eV above its reversal: {m_u_above:+.4f} Bohr magnetons")
print(f"mean-field m with U, bare level at +0.3 eV: {m_u_bare:+.4f} Bohr magnetons")
print(f"U above threshold, tested at: {u_big:.4f} eV")
print(f"its two stable mean-field moments at eps = -U/2: {m_a:+.4f}, {m_b:+.4f} Bohr magnetons")
print("OK")
```

It prints:

```
half-width, majority spin up: 0.30 eV
half-width, minority spin down: 0.60 eV
temperature: 300 K, kT = 0.02585 eV
level (eV), n_up(0 K), n_dn(0 K), then m in Bohr magnetons:
m(0 K), m(300 K) formula, m(300 K) diagonalisation
-1.00  0.9072  0.8280  +0.0792  +0.0793  +0.0793
-0.30  0.7500  0.6476  +0.1024  +0.1011  +0.1011
+0.00  0.5000  0.5000  +0.0000  +0.0000  +0.0000
+0.30  0.2500  0.3524  -0.1024  -0.1011  -0.1011
+1.00  0.0928  0.1720  -0.0792  -0.0793  -0.0793
metal states in diagonalisation: 900
half-bandwidth in diagonalisation: 2000 eV
sign-rule cases checked by quadrature: 72
width polarisation P: -0.3333
extrema at level energy +/-: 0.4243 eV
largest |m| at 0 K, formula: 0.1082 Bohr magnetons
largest |m| at 0 K, numerical search: 0.1082 Bohr magnetons
slope dm/d(eps) at crossing, 0 K: -0.5305 Bohr magnetons/eV
distance of level from metal: 0.3 nm
gate field: 3.0 MV/cm
level shift by gate field: 0.090 eV
m(300 K), level raised by field: -0.0438 Bohr magnetons
m(300 K), level lowered by field: +0.0438 Bohr magnetons
field to reach an extremum: 14.1 MV/cm
rough breakdown field (input): 5.0 MV/cm
band width, exchange splitting: 10.0 eV, 1.5 eV
level shift from band, up: +0.0289 eV
level shift from band, down: -0.0577 eV
reversal with finite band, estimate: -0.1155 eV
reversal with finite band, quadrature: -0.1075 eV
m at eps = 0 with finite band: -0.0574 Bohr magnetons
repulsion U (input): 1.00 eV
mean-field threshold U_c: 1.3329 eV
reversal with U, bare level energy: -0.5000 eV
mean-field slope enhancement by U at reversal: 2.288
mean-field m with U, 0.3 eV above its reversal: -0.1911 Bohr magnetons
mean-field m with U, bare level at +0.3 eV: -0.1472 Bohr magnetons
U above threshold, tested at: 1.7327 eV
its two stable mean-field moments at eps = -U/2: +0.5097, -0.5097 Bohr magnetons
OK
```
